# Why steam grows thick silicon oxide faster than dry oxygen

**Q.** I oxidise silicon near 1273 K and 760 Torr. Steam gives me a thick oxide far sooner than dry oxygen does, yet the effective diffusivity quoted for water in the oxide is the lower one. How can the slower diffuser grow the film faster?

**A.** Growth depends on how many oxidant molecules reach the silicon per unit area and time. Diffusivity is one factor in that flux. The amount dissolved at the outer surface is another, and the number of molecules needed to make the oxide also matters.

Take a planar film of thickness $x$ at fixed temperature and gas pressure. Let $C^*$ be the dissolved concentration at the outer surface, $C_i$ that at the silicon, and $D$ the effective diffusivity. I measure position from the outer surface. New oxide forms at the silicon, so the older oxide is at rest in this frame and carries no oxidant along.

If the concentration profile adjusts quickly compared with the growth, the flux $J$ is the same at every depth and the profile is straight. With a first-order reaction of velocity $k$ at the silicon,

$$J=\frac{D(C^*-C_i)}{x}=kC_i .$$

The second equality gives $C_i=J/k$. Putting this into the first gives $Jx/D=C^*-J/k$, and therefore

$$J=\frac{C^*}{x/D+1/k}.$$

The oxide and the interface act as two resistances in series.

**Q.** How does that flux become a thickness against time?

**A.** Let $N$ be the number of oxidant molecules consumed per volume of oxide. Then $N\,dx/dt=J$, or

$$\left(\frac{x}{D}+\frac1k\right)dx=\frac{C^*}{N}\,dt .$$

Multiply by $2D$ and define

$$A=\frac{2D}{k},\qquad B=\frac{2DC^*}{N}.$$

This leaves $(2x+A)\,dx=B\,dt$. Integrating from thickness $x_0$ at $t=0$ gives

$$x^2-x_0^2+A(x-x_0)=Bt .$$

These relations contain no physical constants, so they keep their form in atomic units or any other consistent units.

When $x\gg A/2$, the oxide is the larger resistance and $dx/dt\simeq B/(2x)$. This is the thick, parabolic regime. When $x\ll A/2$, $dx/dt\simeq B/A=kC^*/N$, and the diffusivity drops out. Your question concerns the first limit, where the parabolic constant $B$ decides.

**Q.** Do oxygen and water have the same $N$?

**A.** No. The reactions are

$$\mathrm{Si+O_2\to SiO_2},\qquad \mathrm{Si+2H_2O\to SiO_2+2H_2}.$$

An oxide density of 2.2 g/cm³ corresponds to $2.205\times10^{22}$ SiO₂ units per cm³. That is $N$ for O₂. For water $N$ is twice as large, $4.41\times10^{22}$ per cm³. Stoichiometry therefore counts against steam by a factor of 2. I assume that the hydrogen escapes without slowing the reaction.

**Q.** Then use my parabolic constants and solubilities. What diffusivities do they imply?

**A.** I take rough typical values: $B=1.2\times10^4$ nm²/h for dry oxygen and $2.9\times10^5$ nm²/h for steam, with solubilities of $5\times10^{16}$ and $3\times10^{19}$ molecules per cm³. Solving the definition of $B$ for $D$ gives $D=BN/(2C^*)$, so

$$D_{\rm dry}=\frac{(1.2\times10^4)(2.205\times10^{22})}{2(5\times10^{16})}
\simeq2.65\times10^9\ \mathrm{nm^2/h},$$

$$D_{\rm steam}=\frac{(2.9\times10^5)(4.41\times10^{22})}{2(3\times10^{19})}
\simeq2.13\times10^8\ \mathrm{nm^2/h}.$$

These are about $7\times10^{-9}$ and $6\times10^{-10}$ cm²/s. Water's effective diffusivity is lower by a factor of about 12, but its solubility is higher by a factor of 600. Together with the stoichiometry,

$$\frac{B_{\rm steam}}{B_{\rm dry}}
=\frac{600}{12.41\times2}\simeq24 .$$

This is an accounting of the measured constants and does not predict them, because I obtained each $D$ from its $B$. The information comes from combining growth data with separately determined solubilities.

**Q.** What does a factor of 24 mean for a real run?

**A.** Start both films at 25 nm and grow them to 1000 nm. With rough values $A=170$ nm for dry oxygen and 230 nm for steam,

$$t_{\rm dry}=\frac{1000^2-25^2+170(975)}{1.2\times10^4}\simeq97\ \mathrm h,$$

$$t_{\rm steam}=\frac{1000^2-25^2+230(975)}{2.9\times10^5}\simeq4.2\ \mathrm h .$$

The time ratio is 23, slightly below 24, because the larger $A$ of steam makes its numerator about 5% larger. At 1000 nm the interface supplies a fraction $A/(A+2x)$ of the total resistance: about 8% for dry oxygen and 10% for steam. Both films are then mainly limited by transport through the oxide.

After 4 h the model gives about 160 nm in dry oxygen and 970 nm in steam. The dry film is not yet deep in the parabolic regime, since its $A/2$ is 85 nm. In the thin limit the rates $B/A$ are about 71 and 1260 nm/h, so steam leads there too, by a factor of about 18. That lead comes from $kC^*/N$, not from diffusion.

**Q.** You assumed a straight profile although the silicon interface keeps moving. Is that safe?

**A.** It is safe when little oxidant is stored in the oxide compared with the amount consumed to make it, that is, when $C^*/N\ll1$. For steam this ratio is about $7\times10^{-4}$. The error can be found by solving the moving-boundary problem for a fast interface reaction, with $C_i=0$. Let $y$ be depth and put the interface at $x=2\lambda\sqrt{Dt}$. The diffusion equation and both boundary values are satisfied by

$$C=C^*\left[1-\frac{\operatorname{erf}(y/2\sqrt{Dt})}{\operatorname{erf}\lambda}\right].$$

The derivative of $\operatorname{erf}z$ is $2e^{-z^2}/\sqrt\pi$, so the flux at the interface is

$$J=\frac{C^*e^{-\lambda^2}}{\sqrt\pi\,\operatorname{erf}\lambda}\sqrt{\frac Dt}.$$

It must equal $N\,dx/dt=N\lambda\sqrt{D/t}$. Hence

$$\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=\frac{C^*}{N}.$$

For small $\lambda$, $\operatorname{erf}\lambda\simeq(2/\sqrt\pi)(\lambda-\lambda^3/3)$ and $e^{\lambda^2}\simeq1+\lambda^2$. The left side becomes $2\lambda^2(1+2\lambda^2/3)$. To leading order $\lambda^2=C^*/(2N)$; using this in the correction gives

$$B=4\lambda^2D\simeq\frac{2DC^*}{N}\left(1-\frac{C^*}{3N}\right).$$

For steam the correction is −0.023% of $B$. A separate numerical solution of the full diffusion equation, with a finite reaction velocity and a moving interface, gave 1000.00 nm for dry oxygen and 999.88 nm for steam at the times predicted for 1000 nm.

**Q.** Can you show that solubility is what rescues steam?

**A.** Within this effective description, yes. Keep steam's $D$, $k$ and $N$, but give it the solubility of O₂. Its $B$ falls by 600, to 483 nm²/h. In the 4.2 h that took real-parameter steam to 1000 nm, the altered steam grows from 25 to only 32 nm, while dry oxygen reaches 165.5 nm. Without its solubility advantage, steam loses.

There is a catch in the word "solubility". The change just made reduces every form of dissolved water in proportion. Removing just the water that cannot move would have a very different effect.

**Q.** Why would dissolved water be unable to move?

**A.** In the usual picture, a water molecule reacts with the silica network to form two hydroxyl groups:

$$\mathrm{H_2O+Si{-}O{-}Si\rightleftharpoons2\,SiOH}.$$

Let $c$ be the concentration of molecular water and $S$ that of hydroxyl. The network is nearly unchanged, so local equilibrium gives $S^2=Kc$. Two hydroxyls store one water molecule, so the total water is

$$w=c+\frac S2=c+a\sqrt c,\qquad a=\frac{\sqrt K}{2}.$$

Suppose that only molecular water moves, with diffusivity $D_m$. Conservation then reads

$$\frac{\partial w}{\partial t}=D_m\frac{\partial^2c}{\partial y^2}.$$

Storage is small, so the left side can again be neglected. The profile of $c$ is straight. In the thick limit $c$ falls from its surface value $c_0$ to nearly zero, and $J=D_mc_0/x$. Inserting this into $N\,dx/dt=J$ gives

$$B=\frac{2D_mc_0}{N}.$$

If we describe the same flux with the total surface concentration $w_0=C^*$, we must write $B=2D_{\rm eff}w_0/N$. Equating the two forms gives

$$D_{\rm eff}=D_m\frac{c_0}{w_0}.$$

This is the diffusivity for steady flow through the film. One fitted to water uptake can differ, because the bound share depends on concentration. Binding raises the solubility and lowers $D_{\rm eff}$ by the same factor. Their product, and hence the growth, hardly changes. The deeper reason for steam's speed is therefore the large permeability $D_mc_0$ of molecular water. The factor of 600 does not mean 600 times as many moving molecules.

With an interface reaction proportional to $c$, the earlier growth law also survives: replace $D$, $C^*$ and $k$ by $D_m$, $c_0$ and the reaction velocity for molecular water.

**Q.** How many moving molecules are there?

**A.** These data cannot say without a value for $D_m$. Suppose molecular water moves at least as fast as O₂. Then

$$c_0=\frac{D_{\rm eff}w_0}{D_m}\le
\frac{2.13\times10^8}{2.65\times10^9}(3\times10^{19})
\simeq2.4\times10^{18}\ \mathrm{cm^{-3}}.$$

At most about 8% of the water would be mobile, and its concentration would be at most about 48 times that of O₂. This bound rests on the assumed ordering of the diffusivities.

Take the case of equality and hold $c_0$ fixed. Adding enough hydroxyl to raise the total to $3\times10^{19}$ per cm³ changes the numerically calculated $B$ by −0.033%. The bound water has almost no effect on steady supply.

**Q.** Could I test this picture in the furnace?

**A.** Vary the steam pressure at fixed temperature. If molecular water dissolves in proportion to pressure, going from 760 to 380 Torr halves $c_0$ and hence $B$. The total falls less, because hydroxyl follows $\sqrt c$. For the 8% mobile case,

$$\frac{w_0(380)}{w_0(760)}\simeq\frac{0.08}{2}+\frac{0.92}{\sqrt2}\simeq0.69 .$$

The full similarity calculation gives a $B$ ratio of 0.500. A constant diffusivity multiplying the total solubility would instead predict 0.69. Measuring both growth and total water would distinguish these two models.

**Q.** How far should I trust the numbers for an actual wafer?

**A.** The inputs are rough: other published fits put the ratio of the parabolic constants nearer 30 than 24, so read that factor as good to about 25%. The values of $A$ are typical of (111) silicon near this temperature and pressure. On (100) wafers the interface reaction is slower and $A$ is about 1.7 times larger. The thin-film rates $B/A$ fall by that factor, and the times from 25 to 1000 nm become about 107 h in dry oxygen and 4.8 h in steam. Steam still leads clearly. The simple law misses the fast start of dry growth, which is why I began at 25 nm. Growing that first film by the same law would take 0.41 h, small beside 97 h. A temperature 10 K higher raises $B$ by about 9% for dry oxygen and 6% for steam, using rough activation energies of 1.2 and 0.8 eV.

Moisture in the dry gas can matter more, depending on its amount. If O₂ and molecular water each dissolve in proportion to their own pressure and diffuse independently, replacing 1% of the oxygen by steam gives, in the thick limit,

$$B\simeq0.99(1.2\times10^4)+0.01(2.9\times10^5)
\simeq1.48\times10^4\ \mathrm{nm^2/h},$$

an increase of about 23%. This additive estimate leaves out any change that water makes to the oxide network. For 25 ppm of water it gives under 0.1%, whereas experiments report a clearly measurable speed-up at such levels, so for a real wafer treat it as a low estimate. Gas supply is a much smaller concern here: with a rough gas diffusivity of 2 cm²/s across a 1 cm boundary layer, steam growth at 25 nm uses about $10^{-4}$ of the available flux.

**Q.** And stress in the oxide? Could it reverse the order?

**A.** A compressive pressure $P$ can slow diffusion by a factor $\exp(-PV/k_{\rm B}T)$, where $V$ is an activation volume. For assumed values $P=0.1$ GPa and $V=0.03$ nm³, with $k_{\rm B}T=0.110$ eV, the reduction is about 16%. A measured $B$ already includes the stress present during that measurement, so this correction applies to a change in stress.

To bring steam's $B$ down to the dry value, the factor must be $1/24$. This needs $P=(k_{\rm B}T/V)\ln24\simeq1.9$ GPa, acting on the steam oxide alone with its solubility unchanged. That pressure scales as $1/V$. With $V\approx0.07$ nm³, closer to values used in process models, 0.1 GPa lowers the diffusivity by about a third and equal $B$ needs about 0.8 GPa. For the assumed 0.1 GPa, stress alters the rate but leaves steam well ahead with either volume. The remaining values are in the numerical output.

## Computed results

```
Temperature: 1273 K
Pressure: 760 Torr
Oxide density, rough input: 2.2 g/cm3
SiO2 formula units: 2.205e+22 per cm3
Water molecules per SiO2: 2
H2 molecules made per SiO2: 2
dry B, rough input: 1.2e+04 nm2/h
dry A, rough input: 170 nm
dry solubility, rough input: 5e+16 per cm3
dry N: 2.205e+22 per cm3
dry inferred D: 2.65e+09 nm2/h
dry inferred D converted: 7.35e-09 cm2/s
dry time from 25 to 1000 nm: 97.09 h
dry transient thickness at that time: 999.9991 nm
dry thickness after 4 h: 160.2 nm
dry interface resistance share at 1000 nm: 7.83 %
steam B, rough input: 2.9e+05 nm2/h
steam A, rough input: 230 nm
steam solubility, rough input: 3e+19 per cm3
steam N: 4.41e+22 per cm3
steam inferred D: 2.13e+08 nm2/h
steam inferred D converted: 5.92e-10 cm2/s
steam time from 25 to 1000 nm: 4.219 h
steam transient thickness at that time: 999.8771 nm
steam thickness after 4 h: 971.1 nm
steam interface resistance share at 1000 nm: 10.3 %
Solubility ratio, steam/dry: 600
Diffusivity ratio, dry/steam: 12.41
B ratio, steam/dry: 24.17
Time ratio, dry/steam: 23.01
Steam B with O2 solubility: 483.3 nm2/h
Steam film with O2 solubility, same steam time: 32.1 nm
Dry film at same steam time: 165.5 nm
Storage correction to steam B: -0.0227 %
Mobile water fraction if D_mobile = D_O2: 8.06 %
Mobile water in that case: 2.42e+18 per cm3
Mobile water/O2 concentration ratio: 48.33
Binding change in B at fixed mobile water: -0.0333 %
Half-pressure B ratio: 0.5001
Half-pressure total solubility ratio: 0.6904
Dry time equivalent of initial 25 nm: 0.406 h
Steam flux/gas supply limit at 25 nm: 0.00011
Dry B change from 1% steam, estimate: 23.2 %
Dry B change for +10 K, Ea 1.2 eV: 8.9 %
Steam B change for +10 K, Ea 0.8 eV: 5.8 %
Thermal energy: 0.1097 eV
Assumed pressure in oxide: 0.1 GPa
Assumed activation volume: 0.03 nm3
Diffusivity change from that pressure: -16 %
Pressure on steam oxide alone to equalise B: 1.9 GPa
```
